# Real Solid Harmonics and Gradients by Cartesian Recursion: verification in Python

```python
"""Real solid harmonics and their gradients by Cartesian recursion.

Result under test: with (x+iy)^m = C_m + i S_m and
H_l^m = N_lm r^(l-m) (d/du)^m P_l(u), u = z/r, the functions
R_lm = H_l^m C_m (m >= 0) and H_l^|m| S_|m| (m < 0) and their gradients
follow from products and sums only, at a cost quadratic in the largest l.
N_lm makes R_lm orthonormal on the unit sphere; no Condon-Shortley sign.
Model energy: E = eps (4 pi/9) sum_m A_m^2,
A_m = sum_j exp(-s_j^2/2) R_4m(s_j), s_j = r_j/a.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import physical_constants

mp.mp.dps = 50
FOUR_PI = 4 * math.pi


def make_tables(lmax, number=float):
    """Constants that do not depend on the position."""
    start = [math.sqrt(1 / FOUR_PI)]
    for m in range(1, lmax + 1):
        extra = 2 if m == 1 else 1
        start.append(start[-1] * math.sqrt(extra * (2*m + 1) / (2*m)))
    a, b, d, e = {}, {}, {}, {}
    for l in range(1, lmax + 1):
        for m in range(l + 1):
            q = l*l - m*m
            if m < l:
                a[l, m] = number(math.sqrt((4*l*l - 1) / q))
            if m < l - 1:
                b[l, m] = number(math.sqrt(
                    (2*l + 1) * ((l-1)**2 - m*m) / ((2*l - 3) * q)))
            d[l, m] = number(math.sqrt((2*l + 1) * q / (2*l - 1)))
            half = 2 if m == 0 else 1
            e[l, m] = number(math.sqrt(
                (2*l + 1) * (l-m) * (l-m-1) / ((2*l - 1) * half)))
    return [number(v) for v in start], a, b, d, e


def solid_harmonics(x, y, z, lmax, tables):
    """Dictionaries of values R[l, m] and gradients G[l, m]."""
    start, a, b, d, e = tables
    r2 = x*x + y*y + z*z
    C, S = [1.0], [0.0]
    for m in range(lmax):
        C.append(x*C[m] - y*S[m])
        S.append(x*S[m] + y*C[m])
    H = [[start[0], 0.0, 0.0]]
    R, G = {(0, 0): start[0]}, {(0, 0): (0.0, 0.0, 0.0)}
    for l in range(1, lmax + 1):
        row = []
        for m in range(l):
            value = a[l, m] * z * H[l-1][m]
            if m < l - 1:
                value = value - b[l, m] * r2 * H[l-2][m]
            row.append(value)
        H.append(row + [start[l], 0.0, 0.0])
        for m in range(l + 1):
            t = e[l, m] * H[l-1][m+1]
            w = d[l, m] * H[l-1][m]
            xt, yt = x*t, y*t
            if m == 0:
                R[l, 0] = H[l][0]
                G[l, 0] = (-xt, -yt, w)
                continue
            h = H[l][m]
            k = m * h
            R[l, m], R[l, -m] = h*C[m], h*S[m]
            G[l, m] = (k*C[m-1] - xt*C[m], -(k*S[m-1]) - yt*C[m], w*C[m])
            G[l, -m] = (k*S[m-1] - xt*S[m], k*C[m-1] - yt*S[m], w*S[m])
    return R, G


def rodrigues(l, m):
    """Terms (numerator, power of u) of the m-th derivative of P_l."""
    n = l + m
    den = 2**l * math.factorial(l)
    terms = [((-1)**(l-k) * math.comb(l, k) * math.factorial(2*k)
              // math.factorial(2*k - n), 2*k - n)
             for k in range(l + 1) if 2*k >= n]
    return terms, den


# Exact polynomial identities, from the Rodrigues definition
X, Y, Z = sp.symbols("x y z", real=True)
RR = X**2 + Y**2 + Z**2


def Q(l, m):
    terms, den = rodrigues(l, m)
    return sp.expand(sum((sp.Rational(c, den) * Z**p * RR**((l-m-p)//2)
                          for c, p in terms), sp.Integer(0)))


identities = 0
for l in range(1, 6):
    for m in range(l + 1):
        q = Q(l, m)
        assert sp.expand(sp.diff(q, X) + X*Q(l-1, m+1)) == 0
        assert sp.expand(sp.diff(q, Y) + Y*Q(l-1, m+1)) == 0
        assert sp.expand(sp.diff(q, Z) - (l+m)*Q(l-1, m)) == 0
        identities += 3
        if l >= 2 and m < l:
            right = (2*l-1)*Z*Q(l-1, m) - (l+m-1)*RR*Q(l-2, m)
            assert sp.expand((l-m)*q - right) == 0
            identities += 1
        if m == l:
            assert q == math.prod(range(1, 2*m, 2))
        for part in sp.expand((X + sp.I*Y)**m).as_real_imag():
            f = sp.expand(q * part)
            assert sp.expand(sum(sp.diff(f, v, 2) for v in (X, Y, Z))) == 0
print("exact polynomial identities verified (l = 1..5):", identities)


# Values and gradients against the trigonometric definition, 50 digits
def reference(l, m, p):
    x, y, z = p
    r = mp.sqrt(x*x + y*y + z*z)
    theta = mp.acos(z / r)
    phi = mp.mpf(0) if x == 0 and y == 0 else mp.atan2(y, x)
    k = abs(m)
    terms, den = rodrigues(l, k)
    u = mp.cos(theta)
    leg = sum(mp.mpf(c) * u**q for c, q in terms) / den
    norm = mp.sqrt((2 if k else 1) * mp.mpf(2*l + 1) / (4*mp.pi)
                   * mp.factorial(l-k) / mp.factorial(l+k))
    azimuth = mp.cos(k*phi) if m >= 0 else mp.sin(k*phi)
    return norm * r**l * mp.sin(theta)**k * leg * azimuth


def central_difference(f, p, axis):
    h = mp.mpf("1e-12")
    up, down = list(p), list(p)
    up[axis] += h
    down[axis] -= h
    return (f(up) - f(down)) / (2*h)


tab8 = make_tables(8)
for name, p in (("generic", (0.7, -1.1, 0.4)), ("north pole", (0., 0., 1.3)),
                ("south pole", (0., 0., -0.9))):
    R, G = solid_harmonics(*p, 8, tab8)
    pm = [mp.mpf(v) for v in p]
    r = math.sqrt(sum(v*v for v in p))
    worst_value = worst_gradient = 0.0
    for l, m in R:
        size = r**l * math.sqrt((2*l + 1) / FOUR_PI)
        gsize = r**(l-1) * (2*l + 1) * math.sqrt(max(l, 1) / FOUR_PI)
        err = abs(float(reference(l, m, pm) - R[l, m])) / size
        worst_value = max(worst_value, err)
        for axis in range(3):
            fd = central_difference(lambda q: reference(l, m, q), pm, axis)
            err = abs(float(fd - G[l, m][axis])) / gsize
            worst_gradient = max(worst_gradient, err)
    assert worst_value < 1e-12 and worst_gradient < 1e-12
    print(f"{name}, l<=8: scaled error value {worst_value:.1e},"
          f" gradient {worst_gradient:.1e}")

# Gradient of the spherical harmonic of the direction r/|r|
p = np.array([0.7, -1.1, 0.4])
r = np.linalg.norm(p)
n = p / r
R, G = solid_harmonics(*n, 8, tab8)
pm = [mp.mpf(float(v)) for v in p]
worst = 0.0
for l, m in R:
    formula = (np.array(G[l, m]) - l * n * R[l, m]) / r

    def angular(q):
        return reference(l, m, q) / mp.sqrt(sum(v*v for v in q))**l
    for axis in range(3):
        fd = float(central_difference(angular, pm, axis))
        worst = max(worst, abs(fd - formula[axis]))
assert worst < 1e-11
print(f"direction-only gradient, l<=8: largest error {worst:.1e}")

# Orthonormality by quadrature on the unit sphere
u, wu = np.polynomial.legendre.leggauss(8)
phi = 2*np.pi*np.arange(16)/16
U, PHI = np.meshgrid(u, phi, indexing="ij")
weight = (wu[:, None] * np.full(16, 2*np.pi/16)).ravel()
rho = np.sqrt(1 - U**2)
R, G = solid_harmonics((rho*np.cos(PHI)).ravel(), (rho*np.sin(PHI)).ravel(),
                       U.ravel(), 6, make_tables(6))
basis = np.array([v + np.zeros(weight.size) for v in R.values()])
gram_error = np.abs((basis*weight) @ basis.T - np.eye(len(basis))).max()
assert gram_error < 1e-12
print(f"orthonormality, l<=6: largest error {gram_error:.1e}")

# Origin and pole: which gradients survive
R, G = solid_harmonics(0.0, 0.0, 0.0, 8, tab8)
for (l, m), g in G.items():
    expected = np.zeros(3)
    if l == 1:
        expected[{1: 0, -1: 1, 0: 2}[m]] = math.sqrt(3/FOUR_PI)
    assert np.allclose(g, expected, atol=1e-14)
R, G = solid_harmonics(0.0, 0.0, 1.0, 8, tab8)
for (l, m), g in G.items():
    expected = np.zeros(3)
    if m == 0:
        expected[2] = l * math.sqrt((2*l + 1)/FOUR_PI)
    elif abs(m) == 1:
        expected[0 if m == 1 else 1] = math.sqrt(
            (2*l + 1)*l*(l + 1)/(2*FOUR_PI))
    assert np.allclose(g, expected, atol=1e-12)
print(f"pole of unit sphere, l=4: dR(4,0)/dz = {G[4, 0][2]:.6f}")
print(f"pole of unit sphere, l=4: dR(4,1)/dx = {G[4, 1][0]:.6f}")
print(f"pole of unit sphere, l=4: dR(4,-1)/dy = {G[4, -1][1]:.6f}")

# High degree: sum rules for values and gradients
LBIG = 200
big = make_tables(LBIG)
for name, theta in (("pole", 0.0), ("1e-9 rad off", 1e-9), ("1.2 rad", 1.2)):
    point = (math.sin(theta)*math.cos(0.7), math.sin(theta)*math.sin(0.7),
             math.cos(theta))
    R, G = solid_harmonics(*point, LBIG, big)
    ev = eg = 0.0
    for l in range(1, LBIG + 1):
        sv = sum(R[l, m]**2 for m in range(-l, l+1))
        sg = sum(c*c for m in range(-l, l+1) for c in G[l, m])
        ev = max(ev, abs(sv*FOUR_PI/(2*l + 1) - 1))
        eg = max(eg, abs(sg*FOUR_PI/(l*(2*l + 1)**2) - 1))
    assert ev < 1e-10 and eg < 1e-10
    print(f"sum rules l<={LBIG}, {name}: rel. error {ev:.1e}, {eg:.1e}")
double_factorial, m_over = 1.0, 0
while math.isfinite(double_factorial):
    m_over += 1
    double_factorial *= 2*m_over - 1
print("first m at which (2m-1)!! overflows double precision:", m_over)


# Cost: multiplications counted while the real routine runs
class Counted:
    products = 0

    def __init__(self, value):
        self.value = float(value)

    @staticmethod
    def plain(other):
        return other.value if isinstance(other, Counted) else other

    def __mul__(self, other):
        Counted.products += 1
        return Counted(self.value * self.plain(other))
    __rmul__ = __mul__

    def __add__(self, other):
        return Counted(self.value + self.plain(other))
    __radd__ = __add__

    def __sub__(self, other):
        return Counted(self.value - self.plain(other))

    def __neg__(self):
        return Counted(-self.value)


for lmax in (1, 2, 5, 10, 20, 40):
    tables = make_tables(lmax, Counted)
    Counted.products = 0
    solid_harmonics(Counted(0.3), Counted(0.4), Counted(0.5), lmax, tables)
    assert Counted.products == 10.5*lmax**2 + 16.5*lmax + 3
    if lmax >= 10:
        print(f"L={lmax}: {Counted.products} multiplications,"
              f" {Counted.products/(lmax + 1)**2:.2f} per harmonic")


# Angle formula near the pole, dR(4,0)/dx on the unit sphere
def angle_gradient(x, z):
    u = z / math.sqrt(x*x + z*z)
    sine = math.sqrt(1 - u*u)
    p3 = (5*u**3 - 3*u)/2
    p4 = (35*u**4 - 30*u**2 + 3)/8
    slope = 4*(u*p4 - p3)/sine
    return math.sqrt(9/FOUR_PI)*(4*sine*p4 + u*slope)


tab4 = make_tables(4)
for size in (1e-2, 1e-4, 1e-6):
    worst_angle = worst_cartesian = 0.0
    for theta in size*np.linspace(1, 2, 11):
        x, z = math.sin(theta), math.cos(theta)
        true = math.sqrt(9/FOUR_PI)*x*(12*(x*x + z*z) - 60*z*z)/8
        cart = solid_harmonics(x, 0.0, z, 4, tab4)[1][4, 0][0]
        worst_angle = max(worst_angle, abs(angle_gradient(x, z)/true - 1))
        worst_cartesian = max(worst_cartesian, abs(cart/true - 1))
    assert worst_cartesian < 1e-13
    print(f"theta {size:.0e} to {2*size:.0e} rad: rel. error angle"
          f" {worst_angle:.1e}, Cartesian {worst_cartesian:.1e}")
assert worst_angle > 1e-8
try:
    angle_gradient(math.sin(1e-9), math.cos(1e-9))
    angle_failed = False
except ZeroDivisionError:
    angle_failed = True
assert angle_failed
print("angle formula divides by zero at theta = 1e-9 rad:", angle_failed)

# Worked example: site energy and forces, eV and angstrom
a_len, eps = 2.5, 0.1
atoms = np.array([[0, 0, 2.5], [2.5, 0, 0], [0, 2.5, 0], [-2, -1, -1.5]])


def energy_and_forces(positions):
    A = np.zeros(9)
    dA = np.zeros((len(positions), 9, 3))
    for j, s in enumerate(positions / a_len):
        R, G = solid_harmonics(*map(float, s), 4, tab4)
        g = math.exp(-(s @ s)/2)
        for i, m in enumerate(range(-4, 5)):
            A[i] += g*R[4, m]
            dA[j, i] = g*(np.array(G[4, m]) - s*R[4, m])/a_len
    factor = eps*FOUR_PI/9
    return factor*(A @ A), -2*factor*np.einsum("i,jik->jk", A, dA), A


def pair_energy(positions):
    """Same energy from neighbour distances and angles, no harmonics."""
    s = positions / a_len
    t = s @ s.T
    s2 = np.diag(t)
    q = np.outer(s2, s2)
    g = np.exp(-s2/2)
    return eps*np.sum(np.outer(g, g)*(35*t**4 - 30*t**2*q + 3*q**2)/8)


energy, forces, A = energy_and_forces(atoms)
assert abs(energy - pair_energy(atoms)) < 1e-13
h = 1e-4
numeric = np.zeros_like(forces)
for j in range(4):
    for k in range(3):
        shift = np.zeros_like(atoms)
        shift[j, k] = h
        numeric[j, k] = -(pair_energy(atoms + shift)
                          - pair_energy(atoms - shift))/(2*h)
force_error = np.abs(numeric - forces).max()
assert force_error < 1e-7
torque = np.cross(atoms, forces).sum(axis=0)
assert np.abs(torque).max() < 1e-13
G_pole = solid_harmonics(0.0, 0.0, 1.0, 4, tab4)[1]
only_m1 = -2*eps*FOUR_PI/9*A[5]*math.exp(-0.5)*G_pole[4, 1][0]/a_len
assert abs(only_m1 - forces[0, 0]) < 1e-14 and abs(forces[0, 0]) > 1e-4

print(f"example: a = {a_len} angstrom, eps = {eps} eV")
for m, value in zip(range(-4, 5), A):
    print(f"A(m={m:+d}) = {value:+.6f}")
for j in range(4):
    pos = ", ".join(f"{v:.1f}" for v in atoms[j])
    f = ", ".join(f"{v:+.6f}" for v in forces[j])
    print(f"atom {j+1} at ({pos}) angstrom: F = ({f}) eV/angstrom")
f = ", ".join(f"{v:+.6f}" for v in -forces.sum(axis=0))
print(f"central atom: F = ({f}) eV/angstrom")
hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0]*1e10
print(f"energy = {energy:.6f} eV = {energy/hartree:.6e} hartree")
print(f"atom 1 F_x = {forces[0, 0]:.6f} eV/angstrom"
      f" = {forces[0, 0]*bohr/hartree:.6e} hartree/bohr")
print(f"largest force error against differences: {force_error:.1e}"
      " eV/angstrom")
print(f"largest torque component: {np.abs(torque).max():.1e} eV")
print("done: every assertion held")
```

It prints:

```
exact polynomial identities verified (l = 1..5): 74
generic, l<=8: scaled error value 1.5e-16, gradient 1.3e-16
north pole, l<=8: scaled error value 3.7e-16, gradient 3.4e-16
south pole, l<=8: scaled error value 1.3e-15, gradient 9.3e-16
direction-only gradient, l<=8: largest error 8.3e-16
orthonormality, l<=6: largest error 4.7e-15
pole of unit sphere, l=4: dR(4,0)/dz = 3.385138
pole of unit sphere, l=4: dR(4,1)/dx = 2.676186
pole of unit sphere, l=4: dR(4,-1)/dy = 2.676186
sum rules l<=200, pole: rel. error 1.6e-13, 2.0e-13
sum rules l<=200, 1e-9 rad off: rel. error 1.4e-13, 1.9e-13
sum rules l<=200, 1.2 rad: rel. error 4.0e-15, 4.0e-15
first m at which (2m-1)!! overflows double precision: 151
L=10: 1218 multiplications, 10.07 per harmonic
L=20: 4533 multiplications, 10.28 per harmonic
L=40: 17463 multiplications, 10.39 per harmonic
theta 1e-02 to 2e-02 rad: rel. error angle 3.5e-12, Cartesian 5.6e-16
theta 1e-04 to 2e-04 rad: rel. error angle 4.9e-08, Cartesian 4.4e-16
theta 1e-06 to 2e-06 rad: rel. error angle 2.1e-04, Cartesian 4.4e-16
angle formula divides by zero at theta = 1e-9 rad: True
example: a = 2.5 angstrom, eps = 0.1 eV
A(m=-4) = +0.215288
A(m=-3) = +0.418638
A(m=-2) = +0.230552
A(m=-1) = -0.086307
A(m=+0) = +0.664007
A(m=+1) = -0.172615
A(m=+2) = +0.172914
A(m=+3) = +0.076116
A(m=+4) = +0.696385
atom 1 at (0.0, 0.0, 2.5) angstrom: F = (+0.031297, +0.015649, -0.114214) eV/angstrom
atom 2 at (2.5, 0.0, 0.0) angstrom: F = (-0.114785, -0.021734, -0.032601) eV/angstrom
atom 3 at (0.0, 2.5, 0.0) angstrom: F = (+0.051293, -0.148038, +0.038469) eV/angstrom
atom 4 at (-2.0, -1.0, -1.5) angstrom: F = (+0.090703, -0.045932, -0.011845) eV/angstrom
central atom: F = (-0.058508, +0.200055, +0.120191) eV/angstrom
energy = 0.177822 eV = 6.534838e-03 hartree
atom 1 F_x = 0.031297 eV/angstrom = 6.086322e-04 hartree/bohr
largest force error against differences: 3.4e-10 eV/angstrom
largest torque component: 5.6e-17 eV
done: every assertion held
```
